\section*{Al tip on Al(100): the branch of the Dynes root}

\subsection*{Model and conventions}

I describe an Al tip over Al(100) at 15 mK by a model junction. Its assumed gaps are $\Delta_t$ = 0.17 meV for the tip and $\Delta_s$ = 0.19 meV for the sample. Both electrodes have the assumed broadening $\Gamma$ = 0.002 meV, and the assumed normal-state resistance $R_N$ is 1 mV/nA. The gaps are the values at the working temperature.

I take $e>0$ and let $V$ be the sample potential relative to the tip. Energies $E$ are measured from the sample Fermi level, and $I>0$ means conventional current from sample to tip. For single-particle tunnelling with an energy-independent matrix element,
\begin{equation}
I(V)=\frac{1}{eR_N}\int_{-\infty}^{\infty} n_t(E-eV)\,n_s(E)\,[f(E-eV)-f(E)]\,dE ,
\label{eq:current}
\end{equation}
where $n=N/N_0$ is the density of states relative to the normal state and $f(E)=1/(e^{E/k_BT}+1)$. With $z=E+i\Gamma$ and $\Gamma>0$, the Dynes form is
\begin{equation}
n(E)=\mathrm{Re}\,\frac{z}{r(z)},\qquad r(z)^2=z^2-\Delta^2 .
\label{eq:dynes}
\end{equation}
The sign of $r$ is still to be chosen.

\subsection*{Wrong attempt: the principal root at every energy}

This attempt is wrong, and so is the current it ends with. I choose
\begin{equation}
r(z)=\sqrt{z^2-\Delta^2}\quad\text{with}\quad \mathrm{Re}\,\sqrt{\cdots}\ge 0\ \text{for all } E .
\label{eq:faulty}
\end{equation}
For $\Gamma\to0$ and $|E|>\Delta$ the root becomes the positive number $\sqrt{E^2-\Delta^2}$, so that
\begin{equation}
n^{\rm wrong}(E)=\frac{E}{\sqrt{E^2-\Delta^2}} .
\end{equation}
At $T=0$ and $V>0$ the integration window is $0<E<eV$. There $E$ is positive and $E-eV$ is negative, so the product of the two densities is negative. Integrating just above $eV=\Delta_t+\Delta_s$, I find the step
\begin{equation}
\delta I^{\rm wrong}=-\frac{\pi}{2}\,\frac{\sqrt{\Delta_t\Delta_s}}{eR_N}.
\label{eq:wrongjump}
\end{equation}

\subsection*{Symptom}

The current runs against the bias. In \eqref{eq:current} the Fermi factor is non-negative for $V>0$, so non-negative densities of states cannot give $I<0$.

The normal state shows the same fault. With $\Delta=0$, choice \eqref{eq:faulty} gives $r=z$ for $E>0$ but $r=-z$ for $E<0$, hence $n=\mathrm{sgn}\,E$. At $T=0$ the current is then $-V/R_N$, which contradicts the meaning of $R_N$.

A check at $E=0$ alone misses the fault. There the principal root is $i\sqrt{\Gamma^2+\Delta^2}$, and it gives the correct positive value of $n(0)$.

\subsection*{Faulty line}

The faulty line is \eqref{eq:faulty}. Since $\mathrm{Im}(z^2-\Delta^2)=2E\Gamma$, the radicand crosses the negative real axis at $E=0$. That axis is the cut of the principal root, so the root changes sign there. The retarded function needs a root that is analytic for $\mathrm{Im}\,z>0$ and approaches $z$ at large $|z|$.

\subsection*{Mended density of states}

I take the factor $z$ out before using the principal root:
\begin{equation}
r(z)=z\sqrt{1-\frac{\Delta^2}{z^2}},\qquad
n(E)=\mathrm{Re}\,\frac{1}{\sqrt{1-\Delta^2/z^2}} .
\label{eq:mended}
\end{equation}
If $1-\Delta^2/z^2$ were real and not positive, $z^2$ would be real and positive, and $z$ would be real. This is excluded by $\Gamma>0$. The new radicand therefore never meets the cut, and its principal root has a positive real part. So has the reciprocal, which proves $n(E)>0$.

Replacing $E$ by $-E$ turns $z$ into $-z^*$ and the radicand into its complex conjugate, so $n(-E)=n(E)$. The other sign of the root reverses the sign of the quotient, and hence for either choice
\begin{equation}
\frac{N(E)}{N_0}=\left|\mathrm{Re}\,\frac{E+i\Gamma}{\sqrt{(E+i\Gamma)^2-\Delta^2}}\right| ,
\qquad
\frac{N(0)}{N_0}=\frac{\Gamma}{\sqrt{\Gamma^2+\Delta^2}} .
\end{equation}
For the model sample the second expression gives 0.0105.

\subsection*{Mended current step}

Now I set $T=0$ and let $\Gamma\to0$. Then $n=|E|/\sqrt{E^2-\Delta^2}$ outside the gap and $n=0$ inside. With $eV=\Delta_t+\Delta_s+\delta$ and $\delta>0$, the contributing energies are $\Delta_s<E<eV-\Delta_t$. I substitute $E=\Delta_s+\delta\sin^2\theta$, which makes $eV-E=\Delta_t+\delta\cos^2\theta$. The edge singularities cancel against $dE=2\delta\sin\theta\cos\theta\,d\theta$:
\begin{equation}
I=\frac{1}{eR_N}\int_0^{\pi/2}
\frac{2(\Delta_s+\delta\sin^2\theta)(\Delta_t+\delta\cos^2\theta)}
{\sqrt{(2\Delta_s+\delta\sin^2\theta)(2\Delta_t+\delta\cos^2\theta)}}\,d\theta .
\label{eq:smooth}
\end{equation}
As $\delta\to0^+$ the integrand tends to $\sqrt{\Delta_t\Delta_s}$. Below threshold the current is zero, so the step is
\begin{equation}
\delta I=\frac{\pi}{2}\,\frac{\sqrt{\Delta_t\Delta_s}}{eR_N}
\quad\text{at}\quad eV=\Delta_t+\Delta_s .
\label{eq:jump}
\end{equation}

At $T>0$, still with $\Gamma\to0$, the Fermi factor at the two facing edges multiplies this step by $f(-\Delta_t)-f(\Delta_s)=1-f(\Delta_t)-f(\Delta_s)$. At 15 mK the ratio $\Delta_t/k_BT$ is 132, and the common logarithm of $f(\Delta_t)$ is -57.1. The thermal correction does not change the printed figures of the step.

\subsection*{Thermal feature}

For $\Delta_s>\Delta_t$ and $V>0$, the two upper gap edges line up at $eV=\Delta_s-\Delta_t$. Let $a=|eV-(\Delta_s-\Delta_t)|$, and let $x$ be the energy above the higher edge. Near an edge, $n\simeq\sqrt{\Delta/2x}$, so up to a small fixed cutoff $X$ the overlap contains
\begin{equation}
\int_0^X\frac{dx}{\sqrt{x(x+a)}}=2\,\mathrm{arsinh}\sqrt{X/a}\simeq\ln\frac{4X}{a}\qquad(a\to0).
\end{equation}
The leading singular current for $\Gamma\to0$ is therefore
\begin{equation}
I_{\rm th}\simeq\frac{\sqrt{\Delta_t\Delta_s}}{2eR_N}\,[f(\Delta_t)-f(\Delta_s)]\,\ln\frac{4X}{a} .
\end{equation}
Exchanging the gaps moves the alignment to the lower edges, and the feature then lies at $eV=\Delta_t-\Delta_s$. For unequal gaps both cases read $eV=|\Delta_t-\Delta_s|$. The prefactor vanishes as $T\to0$.

In this feature $E$ and $E-eV$ have the same sign, so the wrong densities give the correct sign here. Reversing the sign of the whole wrong spectrum would thus mend the step and spoil the thermal feature.

\subsection*{Size of the error}

The model has its step at 0.360 mV and its thermal feature at 0.0200 mV. The currents are:

\begin{center}
\begin{tabular}{lrr}
 & mended (nA) & wrong (nA)\\
step, $\Gamma\to0$ & 0.282 & −0.282\\
current at 0.40 mV, assumed $\Gamma$ & 0.323 & −0.323
\end{tabular}
\end{center}

The second row integrates \eqref{eq:current} at 15 mK, with \eqref{eq:mended} for the mended entry and \eqref{eq:faulty} for the wrong one. In the step, wrong minus mended is −0.565 nA. The error is twice the step itself, because the magnitude is right and the sign is reversed.